\section*{Appendix: Phonon line parameters from second-harmonic tunnelling data}

\subsection*{Readings}
A model Si/SiO$_2$/Al junction shows a phonon line in its second-harmonic current. The readings below were made for this exercise and rounded as data are. Here $A$ is the modulation amplitude (not rms) at the source and $s$ the rms width of the line at positive dc junction bias $V$, after subtraction of the elastic background and of the mirror line at negative bias.

\begin{center}
\begin{tabular}{cccc}
Reading & $T$ (K) & $A$ (mV) & $s$ (mV)\\
1 & 4.2 & 2 & 1.67 $\pm$ 0.03\\
2 & 4.2 & 8 & 3.16 $\pm$ 0.03\\
3 & 77 & 2 & 17.1 $\pm$ 0.1
\end{tabular}
\end{center}

The centroid in reading 1 is $V_c=64.2\pm0.1$ mV. Errors are independent standard errors; $T$ and $A$ are taken as error-free. Sought are the mean phonon energy, the rms spread $\sigma_0$ of the coupling-weighted phonon spectrum (in voltage units), and the fraction $\kappa$ of the modulation that reaches the barrier.

\subsection*{Line shape}
Let $e>0$, let both electrodes have constant densities of states, and let the coupling be of lowest order and independent of energy. With $u$ the energy available after phonon exchange, the Fermi factors give
\begin{equation}
g(u)=\int f(E)[1-f(E+u)]\,dE=\frac{u}{1-e^{-u/kT}} .
\end{equation}
For a mode $\hbar\omega$ with bias-independent occupation $N$, emission and absorption in both directions give
\begin{equation}
\begin{aligned}
I=\frac{G}{e}\big[&(N+1)g(eV-\hbar\omega)+Ng(eV+\hbar\omega)\\
&-(N+1)g(-eV-\hbar\omega)-Ng(-eV+\hbar\omega)\big],
\end{aligned}
\end{equation}
where $G$ is a constant conductance. Since $g''$ is even, $N$ cancels:
\begin{equation}
\frac{d^2I}{dV^2}=\frac{Ge}{kT}\,[F(x_-)-F(x_+)],\qquad x_\pm=\frac{eV\pm\hbar\omega}{kT},
\end{equation}
\begin{equation}
F(x)=\frac{e^x[(x-2)e^x+x+2]}{(e^x-1)^3}.
\end{equation}
Integration by parts shows that $F$ is the autocorrelation of $1/[4\cosh^2(y/2)]$, whose variance is $\pi^2/3$. Hence $F$ has unit area, variance $2\pi^2/3$ and maximum $F(0)=1/6$. Its full width at half maximum is 5.44~$kT$ in energy.

For a barrier modulation $a\cos\Omega t$ with $a=\kappa A$, two integrations by parts give the amplitude at $2\Omega$:
\begin{equation}
I_{2\Omega}=\frac{a^2}{4}\int_{-a}^{a}\frac{8}{3\pi a}\Big(1-\frac{v^2}{a^2}\Big)^{3/2}I''(V+v)\,dv .
\end{equation}
This kernel has unit area, variance $a^2/6$ and full width 1.22~$a$. Variances add under convolution, so
\begin{equation}
s^2=\sigma_0^2+\theta(T)+\frac{\kappa^2A^2}{6},\qquad \theta(T)=\frac{2\pi^2}{3}\Big(\frac{kT}{e}\Big)^2 .
\end{equation}

\subsection*{Inference}
Both kernels are even, so the mean phonon energy is $eV_c=64.2\pm0.1$ meV. Readings 1 and 2 give, with $D=A_2^2-A_1^2$,
\begin{equation}
\kappa^2=\frac{6(s_2^2-s_1^2)}{D},\qquad
\sigma_0^2=\frac{A_2^2s_1^2-A_1^2s_2^2}{D}-\theta(T_1).
\end{equation}
Differentiating and adding independent errors $\delta$ in quadrature yields
\begin{equation}
\delta\kappa=\frac{6\delta}{\kappa D}\sqrt{s_1^2+s_2^2},\qquad
\delta\sigma_0=\frac{\delta}{\sigma_0D}\sqrt{A_2^4s_1^2+A_1^4s_2^2}.
\end{equation}
Thus $\kappa=0.848\pm0.013$ and $\sigma_0=1.20\pm0.045$ mV.

If $\sigma_0$ and $\kappa$ are the same at both temperatures, reading 3 should be
\begin{equation}
s_3=\sqrt{s_1^2+\theta(T_2)-\theta(T_1)},
\end{equation}
which is 17.1 mV and agrees with the datum within its error. Inferring $\sigma_0^2$ from reading 3 at fixed $\kappa$ would carry the error $2s_3\delta_3=3.42$ mV$^2$, larger than the inferred $\sigma_0^2=1.45$ mV$^2$. The warmer line therefore tests the thermal term but does not resolve the phonon spread.